**Silicon pseudopotential errors from the neutral atom to Si³⁺**

The program compares all-electron and Troullier–Martins pseudo-atoms in spherical, spin-restricted, nonrelativistic LDA. Here $N_l$ is the norm of a valence orbital inside $r_c=1.9$ bohr, and the gap is $\varepsilon_{3p}-\varepsilon_{3s}$. It asserts that the norm equals the value obtained from the energy slope of the logarithmic derivative, and that the first-order errors caused by charged shells agree with the orbital-density formula. It also asserts the finite-change identity for the pseudization error, and agreement of the all-electron Si²⁺ gap with a Gaussian-basis calculation. Further assertions require the norms to grow along the sequence and the gap error of Si³⁺ to exceed that of Si⁺ in magnitude. The output shows gap errors of −0.22, −0.70 and −2.19 mHa for the three ions, while the net valence charge removed from inside $r_c$ is 0.098, 0.313 and 0.770 electron. The program splits the error by freezing the core, then pseudizing the orbitals, then dropping the core density from exchange–correlation. In this order the last step gives the largest part for Si³⁺, −3.04 mHa, and the other two partly cancel it. Both the sizes and the ranking of the parts depend on the order of the steps.

## Numerical check

```python
# Result under test: a norm-conserving pseudopotential is protected to first order
# against a uniform change of potential inside r_c, but not against the nonuniform
# change made by removing charge from inside r_c. This first-order effect is
# only a small part of the gap errors found for the silicon ions.
# Symbols: u = radial orbital (integral of u^2 dr = 1), N = norm inside r_c,
# q = ion charge, gap = eps_3p - eps_3s, AE = all-electron, PS = pseudo-atom.
# Model: spherical spin-restricted nonrelativistic LDA; hartree atomic units.
import numpy as np
from numpy.polynomial import Polynomial
from numpy.polynomial.legendre import Legendre
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, dft

Z = 14
RC = 1.9
EDGES = np.array([0, 0.2, 0.6, 1.0, RC, 3.0, 5.0, 8.0, 12.0, 18.0, 30.0])
POINTS = 15
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Gauss-Lobatto finite elements, with an element boundary exactly at r_c
leg = Legendre.basis(POINTS - 1)
nodes = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
leg_values = leg(nodes)
node_weights = 2 / (POINTS * (POINTS - 1) * leg_values**2)
separation = nodes[:, None] - nodes[None, :] + np.eye(POINTS)
DIFF = leg_values[:, None] / leg_values[None, :] / separation
np.fill_diagonal(DIFF, 0.0)
DIFF[0, 0] = -POINTS * (POINTS - 1) / 4
DIFF[-1, -1] = POINTS * (POINTS - 1) / 4


def assemble(edges):
    size = (len(edges) - 1) * (POINTS - 1) + 1
    radius, weight = np.zeros(size), np.zeros(size)
    stiffness = np.zeros((size, size))
    for k in range(len(edges) - 1):
        length = edges[k + 1] - edges[k]
        s = slice(k * (POINTS - 1), k * (POINTS - 1) + POINTS)
        radius[s] = edges[k] + length * (nodes + 1) / 2
        weight[s] += length / 2 * node_weights
        stiffness[s, s] += 2 / length * DIFF.T @ (node_weights[:, None] * DIFF)
    return radius, weight, stiffness


r_all, w_all, k_all = assemble(EDGES)
r, w = r_all[1:-1], w_all[1:-1]
stiff = k_all[1:-1, 1:-1]
root_w = np.sqrt(w)
KINETIC = 0.5 * stiff / np.outer(root_w, root_w)
POISSON = np.linalg.inv(stiff)
inner_edges = EDGES[:5]
_, w_inner_all, k_inner_all = assemble(inner_edges)
n_inner = len(w_inner_all) - 1
jc = n_inner - 1
w_in = np.zeros_like(w)
w_in[:n_inner] = w_inner_all[1:]
w_out = w - w_in
k_inner = k_inner_all[1:, 1:]


def levels(potential, l, highest):
    h = KINETIC + np.diag(potential + l * (l + 1) / (2 * r**2))
    e, c = eigh(h, subset_by_index=[0, highest])
    return e, c / root_w[:, None]


def hartree(rho):
    return POISSON @ (w * rho / r) / r + np.sum(w * rho) / EDGES[-1]


def vxc(rho):
    n = np.maximum(rho / (4 * np.pi * r**2), 1e-40)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    a, a1 = 0.031091, 0.21370
    b = (7.5957, 3.5876, 1.6382, 0.49294)
    g = 2 * a * (b[0] * rs**0.5 + b[1] * rs + b[2] * rs**1.5 + b[3] * rs**2)
    dg = 2 * a * (0.5 * b[0] / rs**0.5 + b[1] + 1.5 * b[2] * rs**0.5
                  + 2 * b[3] * rs)
    logarithm = np.log1p(1 / g)
    ec = -2 * a * (1 + a1 * rs) * logarithm
    dec = -2 * a * a1 * logarithm + 2 * a * (1 + a1 * rs) * dg / (g * (g + 1))
    return -(3 * n / np.pi) ** (1 / 3) + ec - rs * dec / 3


def scf(ext, index, occupation, start, relaxed=False, core_h=0.0, core_x=0.0):
    v = start.copy()
    for _ in range(300):
        valence, core = np.zeros_like(r), np.zeros_like(r)
        eps, orbitals = [], []
        for l in (0, 1):
            e, u = levels(ext[l] + v, l, index[l])
            eps.append(e[-1])
            orbitals.append(u[:, -1])
            valence += occupation[l] * u[:, -1] ** 2
            if relaxed:
                core += 2 * (2 * l + 1) * np.sum(u[:, :-1] ** 2, axis=1)
        new = hartree(valence + core + core_h) + vxc(valence + core + core_x)
        if np.max(np.abs(new - v)) < 1e-8:
            return dict(e=np.array(eps), u=orbitals, v=v, core=core)
        v += 0.4 * (new - v)
    raise AssertionError("self-consistency not reached")


def pseudize(l, eps, u, potential):
    # Troullier-Martins form: r^(l+1) exp(even polynomial) inside r_c
    u = u * np.sign(u[jc])
    outer = slice(jc, jc + POINTS)
    d = DIFF * 2 / (EDGES[5] - RC)
    du = (d @ u[outer])[0]
    dv = d @ potential[outer]
    d2v = (d @ dv)[0]
    k = l + 1
    p1 = du / u[jc] - k / RC
    p2 = 2 * (potential[jc] - eps) - 2 * k * p1 / RC - p1**2
    p3 = 2 * dv[0] + 2 * k * p1 / RC**2 - 2 * k * p2 / RC - 2 * p1 * p2
    p4 = (2 * d2v - 4 * k * p1 / RC**3 + 4 * k * p2 / RC**2
          - 2 * k * p3 / RC - 2 * p2**2 - 2 * p1 * p3)
    target = np.array([np.log(u[jc] / RC**k), p1, p2, p3, p4])

    def column(power):
        basis = Polynomial.basis(power)
        return np.array([basis(RC)] + [basis.deriv(m)(RC) for m in range(1, 5)])

    free = [0, 6, 8, 10, 12]
    inverse = np.linalg.inv(np.array([column(p) for p in free]).T)
    col2, col4 = column(2), column(4)
    inside = slice(0, jc + 1)
    ri = r[inside]
    norm = np.sum(w_in * u**2)

    def polynomial(c2):
        coefficients = np.zeros(13)
        c4 = -c2**2 / (2 * l + 5)
        coefficients[2], coefficients[4] = c2, c4
        coefficients[free] = inverse @ (target - c2 * col2 - c4 * col4)
        return Polynomial(coefficients)

    def norm_error(c2):
        trial = ri ** (2 * k) * np.exp(2 * polynomial(c2)(ri))
        return np.log(np.sum(w_in[inside] * trial) / norm)

    scan = np.linspace(-6, 6, 480)
    values = np.array([norm_error(c) for c in scan])
    roots = [brentq(norm_error, scan[i], scan[i + 1], xtol=1e-13)
             for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0]
    assert roots, "no norm-conserving solution"
    p = polynomial(min(roots, key=abs))
    screened, pseudo = potential.copy(), u.copy()
    slope = p.deriv()(ri)
    screened[inside] = eps + k * slope / ri + (p.deriv(2)(ri) + slope**2) / 2
    pseudo[inside] = ri**k * np.exp(p(ri))
    return screened, pseudo


# Mesh check on a hydrogenic 3s level
hydrogenic = levels(-Z / r, 0, 2)[0][2]
assert abs(hydrogenic + Z**2 / 18) < 1e-7

OCC = [(2, 2), (2, 1), (2, 0), (1, 0)]
nuclear = [-Z / r, -Z / r]
guess = 10 * 6**3 * r**2 / 2 * np.exp(-6 * r) + 4 * 2**3 * r**2 / 2 * np.exp(-2 * r)
start = hartree(guess) + vxc(guess)
ae = []
for occ in OCC:
    ae.append(scf(nuclear, (2, 1), occ, start, relaxed=True))
    start = ae[-1]["v"]
core0 = ae[0]["core"]
v_reference = nuclear[0] + ae[0]["v"]

# Independent Gaussian-basis check of the all-electron Si2+ gap
basis = gto.expand_etbs([(0, 22, 0.03, 2.2), (1, 16, 0.03, 2.2)])
mol = gto.M(atom="Si 0 0 0", charge=2, spin=0, basis={"Si": basis}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda_x,lda_c_pw"
mf.grids.level = 4
mf.conv_tol = 1e-9
mf.kernel()
assert mf.converged
gaussian_gap = mf.mo_energy[6] - mf.mo_energy[5]
radial_gap = ae[2]["e"][1] - ae[2]["e"][0]
assert abs(gaussian_gap - radial_gap) < 3e-4  # finite Gaussian basis and grid

# Pseudopotentials from the neutral atom, with and without core density in xc
built = [pseudize(l, ae[0]["e"][l], ae[0]["u"][l], v_reference) for l in (0, 1)]
W = [b[0] for b in built]
u_ps = [b[1] for b in built]
rho_ps = 2 * u_ps[0] ** 2 + 2 * u_ps[1] ** 2
screen_plain = hartree(rho_ps) + vxc(rho_ps)
screen_core = hartree(rho_ps) + vxc(rho_ps + core0)
ion_plain = [x - screen_plain for x in W]
ion_core = [x - screen_core for x in W]

frozen, ps_core, ps = [ae[0]], [], []
for q, occ in enumerate(OCC):
    if q:
        frozen.append(scf(nuclear, (2, 1), occ, frozen[-1]["v"],
                          core_h=core0, core_x=core0))
    ps_core.append(scf(ion_core, (0, 0), occ,
                       ps_core[-1]["v"] if q else screen_core, core_x=core0))
    ps.append(scf(ion_plain, (0, 0), occ, ps[-1]["v"] if q else screen_plain))
assert np.max(np.abs(ps[0]["e"] - ae[0]["e"])) < 2e-6
assert np.max(np.abs(ps_core[0]["e"] - ae[0]["e"])) < 2e-6


def inner_norm(u):
    return np.sum(w_in * u**2)


# Norm theorem from inner boundary-value problems at shifted energies
def log_derivative(potential, l, energy):
    local = potential[:n_inner] + l * (l + 1) / (2 * r[:n_inner] ** 2) - energy
    matrix = 0.5 * k_inner + np.diag(w_in[:n_inner] * local)
    unit = np.zeros(n_inner)
    unit[-1] = 1
    return 2 / np.linalg.solve(matrix, unit)[-1]


theorem = []
for l in (0, 1):
    for potential, u in ((v_reference, ae[0]["u"][l]), (W[l], u_ps[l])):
        e, h = ae[0]["e"][l], 1e-3
        slope = (log_derivative(potential, l, e + h)
                 - log_derivative(potential, l, e - h)) / (2 * h)
        from_slope = -0.5 * u[jc] ** 2 * slope
        theorem.append(from_slope)
        assert abs(from_slope - inner_norm(u)) < 1e-4


# Artificial charged shells: exact diagonalization without self-consistency
def shell_error(l, strength, radius):
    extra = -strength / np.maximum(r, radius)
    k = (2, 1)[l]
    shift_ps = levels(W[l] + extra, l, 0)[0][0] - levels(W[l], l, 0)[0][0]
    shift_ae = (levels(v_reference + extra, l, k)[0][k]
                - levels(v_reference, l, k)[0][k])
    return shift_ps - shift_ae


shell_slopes = {}
for radius in (3.0, 1.0):
    shell_slopes[radius] = []
    for l in (0, 1):
        h = 0.004
        slope = (shell_error(l, h, radius) - shell_error(l, -h, radius)) / (2 * h)
        difference = u_ps[l] ** 2 - ae[0]["u"][l] ** 2
        predicted = -np.sum(w * difference / np.maximum(r, radius))
        assert abs(slope - predicted) < 1e-5
        shell_slopes[radius].append(slope)
outer_size = np.sum(np.abs(shell_slopes[3.0]))
inner_size = np.sum(np.abs(shell_slopes[1.0]))
assert inner_size > 10 * outer_size

# Ion series
norm_ae = np.array([[inner_norm(u) for u in x["u"]] for x in ae])
norm_ps = np.array([[inner_norm(u) for u in x["u"]] for x in ps])
assert np.all(np.diff(norm_ae, axis=0) > 0)
charge_in = np.sum(np.array(OCC) * norm_ae, axis=1)
removed = charge_in[0] - charge_in
assert removed[3] > 3 * removed[1] > 0
local = np.array([x["e"] - nuclear[0][jc] - x["v"][jc] for x in ae])
local_shift = local - local[0]


def gaps(series):
    return np.array([x["e"][1] - x["e"][0] for x in series])


gap_ae, gap_ps = gaps(ae), gaps(ps)
gap_error = gap_ps - gap_ae
relaxation = gaps(frozen) - gap_ae
pseudization = gaps(ps_core) - gaps(frozen)
nonlinearity = gap_ps - gaps(ps_core)
assert abs(gap_error[0]) < 4e-6
assert abs(gap_error[3]) > abs(gap_error[1])

# Finite-change identity for the pseudization error
terms = np.zeros((4, 3))
for q in (1, 2, 3):
    dv = frozen[q]["v"] - frozen[0]["v"]
    dw = ps_core[q]["v"] - ps_core[0]["v"]
    for l in (0, 1):
        t = frozen[0]["u"][l] * frozen[q]["u"][l]
        t = t / np.sum(w * t)
        tp = ps_core[0]["u"][l] * ps_core[q]["u"][l]
        tp = tp / np.sum(w * tp)
        pieces = np.array([np.sum(w_in * (tp - t) * (dv - dv[jc])),
                           np.sum(w_out * (tp - t) * (dv - dv[jc])),
                           np.sum(w * tp * (dw - dv))])
        direct = (ps_core[q]["e"][l] - ps_core[0]["e"][l]
                  - frozen[q]["e"][l] + frozen[0]["e"][l])
        assert abs(np.sum(pieces) - direct) < 1e-7
        terms[q] += (2 * l - 1) * pieces

print(f"nuclear charge {Z}; r_c = {RC:.1f} bohr; reference 3s2 3p2")
print(f"Si2+ AE gap, radial mesh / Gaussian basis: "
      f"{radial_gap:.5f} / {gaussian_gap:.5f} Ha")
print("neutral norm from log-derivative slope, s AE/PS, p AE/PS: "
      + " ".join(f"{x:.5f}" for x in theorem))
print("AE norm inside r_c (fraction of one electron), and inner charge (e)")
for q in range(4):
    print(f"q={q} occ s,p={OCC[q]}: N_s={norm_ae[q, 0]:.4f} "
          f"N_p={norm_ae[q, 1]:.4f} Q_in={charge_in[q]:.4f} "
          f"removed={removed[q]:.4f}")
print("PS norm inside r_c (fraction of one electron)")
for q in range(4):
    print(f"q={q}: N_s={norm_ps[q, 0]:.4f} N_p={norm_ps[q, 1]:.4f}")
print("AE eigenvalues and shift of eps-V(r_c) from neutral (Ha)")
for q in range(4):
    print(f"q={q}: eps_s={ae[q]['e'][0]:.5f} eps_p={ae[q]['e'][1]:.5f} "
          f"shift_s={local_shift[q, 0]:.4f} shift_p={local_shift[q, 1]:.4f}")
print("gap AE and PS (Ha); PS-AE errors of eps_s, eps_p and gap (mHa)")
for q in range(4):
    es, ep = 1000 * (ps[q]["e"] - ae[q]["e"])
    print(f"q={q}: AE={gap_ae[q]:.5f} PS={gap_ps[q]:.5f} "
          f"err_s={es:.3f} err_p={ep:.3f} err_gap={1000 * gap_error[q]:.3f}")
print("gap-error steps, in this order (mHa): core relaxation, pseudization, core-valence xc")
for q in (1, 2, 3):
    print(f"q={q}: {1000 * relaxation[q]:.3f} {1000 * pseudization[q]:.3f} "
          f"{1000 * nonlinearity[q]:.3f}")
print("pseudization terms in gap (mHa): inner shape, outer tail, screening")
for q in (1, 2, 3):
    print(f"q={q}: " + " ".join(f"{1000 * x:.3f}" for x in terms[q]))
print("shell test: first-order error per unit charge, s and p (mHa/e)")
for radius in (3.0, 1.0):
    print(f"shell radius {radius:.1f} bohr: "
          + " ".join(f"{1000 * x:.3f}" for x in shell_slopes[radius]))
print("shell test: finite errors, s and p (mHa)")
for radius in (3.0, 1.0):
    for strength in (0.5, 1.0):
        values = [1000 * shell_error(l, strength, radius) for l in (0, 1)]
        print(f"radius {radius:.1f} bohr, charge {strength:.1f} e: "
              f"{values[0]:.3f} {values[1]:.3f}")
print(f"gap-error magnitude ratio Si3+/Si+: "
      f"{abs(gap_error[3] / gap_error[1]):.2f}")
print(f"removed inner-charge ratio Si3+/Si+: {removed[3] / removed[1]:.2f}")
print(f"Si3+ gap error: {HARTREE_EV * gap_error[3]:.4f} eV")
print("all tests passed")
```

Running it gives:

```
nuclear charge 14; r_c = 1.9 bohr; reference 3s2 3p2
Si2+ AE gap, radial mesh / Gaussian basis: 0.29160 / 0.29160 Ha
neutral norm from log-derivative slope, s AE/PS, p AE/PS: 0.42570 0.42570 0.24431 0.24431
AE norm inside r_c (fraction of one electron), and inner charge (e)
q=0 occ s,p=(2, 2): N_s=0.4257 N_p=0.2443 Q_in=1.3400 removed=0.0000
q=1 occ s,p=(2, 1): N_s=0.4648 N_p=0.3124 Q_in=1.2420 removed=0.0980
q=2 occ s,p=(2, 0): N_s=0.5136 N_p=0.3838 Q_in=1.0272 removed=0.3128
q=3 occ s,p=(1, 0): N_s=0.5704 N_p=0.4601 Q_in=0.5704 removed=0.7696
PS norm inside r_c (fraction of one electron)
q=0: N_s=0.4257 N_p=0.2443
q=1: N_s=0.4644 N_p=0.3120
q=2: N_s=0.5118 N_p=0.3815
q=3: N_s=0.5636 N_p=0.4515
AE eigenvalues and shift of eps-V(r_c) from neutral (Ha)
q=0: eps_s=-0.39812 eps_p=-0.15331 shift_s=0.0000 shift_p=0.0000
q=1: eps_s=-0.70014 eps_p=-0.43210 shift_s=0.0152 shift_p=0.0384
q=2: eps_s=-1.05099 eps_p=-0.75939 shift_s=0.0268 shift_p=0.0736
q=3: eps_s=-1.45544 eps_p=-1.14025 shift_s=0.0193 shift_p=0.0896
gap AE and PS (Ha); PS-AE errors of eps_s, eps_p and gap (mHa)
q=0: AE=0.24481 PS=0.24481 err_s=-0.000 err_p=-0.000 err_gap=-0.000
q=1: AE=0.26805 PS=0.26783 err_s=0.700 err_p=0.479 err_gap=-0.221
q=2: AE=0.29160 PS=0.29090 err_s=3.297 err_p=2.598 err_gap=-0.700
q=3: AE=0.31519 PS=0.31300 err_s=12.834 err_p=10.642 err_gap=-2.192
gap-error steps, in this order (mHa): core relaxation, pseudization, core-valence xc
q=1: 0.064 -0.139 -0.146
q=2: 0.201 -0.234 -0.667
q=3: 0.459 0.385 -3.036
pseudization terms in gap (mHa): inner shape, outer tail, screening
q=1: 0.020 0.025 -0.184
q=2: 0.195 0.160 -0.589
q=3: 0.925 0.479 -1.019
shell test: first-order error per unit charge, s and p (mHa/e)
shell radius 3.0 bohr: 0.000 -0.000
shell radius 1.0 bohr: 0.012 1.026
shell test: finite errors, s and p (mHa)
radius 3.0 bohr, charge 0.5 e: -0.000 -0.001
radius 3.0 bohr, charge 1.0 e: -0.001 -0.003
radius 1.0 bohr, charge 0.5 e: -0.603 0.280
radius 1.0 bohr, charge 1.0 e: -2.758 -0.366
gap-error magnitude ratio Si3+/Si+: 9.91
removed inner-charge ratio Si3+/Si+: 7.85
Si3+ gap error: -0.0596 eV
all tests passed
```
